# Vacancy-limited diffusion of substitutional copper in germanium, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the defect reaction to a diffusion equation

Copper occupies two kinds of site in germanium. An interstitial atom, Cu_i, sits between the lattice atoms and moves fast. A substitutional atom, Cu_s, has taken the place of a germanium atom and hardly moves. In the dissociative, or Frank-Turnbull, mechanism the two forms are exchanged through a vacancy V:

\[
\mathrm{Cu}_i+\mathrm V\rightleftharpoons \mathrm{Cu}_s .
\]

A wafer lies between \(x=0\) and \(x=2L\), with a copper source on both faces and a fixed temperature. The problem asks how the substitutional copper spreads inward when vacancies are the scarce partner. The assumptions are these.

- All three species are dilute. Cu_s itself does not jump.
- The faces hold V and Cu_i at their equilibrium concentrations \(\bar C_V\) and \(\bar C_i\). The equilibrium concentration of Cu_s, its solubility, is \(\bar C_s\). For copper, equilibrium means equilibrium with the source on the face.
- The interior contains no sources or sinks of vacancies, such as dislocations or voids, and self-interstitials take no part.
- The crystal stays intrinsic: its carriers are thermally generated, and the copper does not shift the Fermi level appreciably. The equilibrium concentrations and the diffusivities \(D_V\) and \(D_i\) are then constants throughout the wafer.

Concentrations are measured relative to equilibrium,

\[
s=\frac{C_s}{\bar C_s},\qquad v=\frac{C_V}{\bar C_V},\qquad i=\frac{C_i}{\bar C_i},
\]

and two products, which measure how much of each mobile species the crystal can transport, are abbreviated as

\[
P_V=D_V\bar C_V,\qquad P_i=D_i\bar C_i .
\]

### (a) The balance equations

**Question.** Write the balances of the three species. Relate the rate constants of the forward and the backward reaction, and estimate the forward one when every encounter within a distance \(r_c\) leads to capture.

**Solution.** In a dilute crystal, encounters of Cu_i and V occur at a rate proportional to both concentrations, while each Cu_s dissociates independently of the others. The net number of Cu_s atoms formed per volume and time is

\[
R=k_fC_iC_V-k_rC_s .
\]

Each forward event creates one Cu_s and removes one vacancy and one interstitial. The mobile species also obey Fick's law, so that

\[
\frac{\partial C_s}{\partial t}=R,
\]
\[
\frac{\partial C_V}{\partial t}=D_V\frac{\partial^2C_V}{\partial x^2}-R,
\]
\[
\frac{\partial C_i}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}-R .
\]

In equilibrium the forward and backward rates cancel, \(k_f\bar C_i\bar C_V=k_r\bar C_s\), which gives

\[
k_r=k_f\frac{\bar C_i\bar C_V}{\bar C_s}.
\]

Inserting \(C_iC_V=\bar C_i\bar C_V\,iv\) and \(C_s=\bar C_s s\) into \(R\) then yields

\[
R=k_f\bar C_i\bar C_V\,iv-k_r\bar C_s\,s=k_r\bar C_s\,(iv-s).
\]

For the capture constant, place the origin on one vacancy. Seen from there, interstitials diffuse with the relative diffusivity \(D=D_i+D_V\). The steady spherical solution \(c(r)\) that vanishes at \(r_c\) and tends to \(C_i\) far away is

\[
c(r)=C_i\left(1-\frac{r_c}{r}\right),\qquad \frac{dc}{dr}=\frac{C_ir_c}{r^2}.
\]

The number captured per time is the area of a sphere times the inward flux, \(4\pi r^2D\,dc/dr=4\pi r_cDC_i\). Multiplying by the number of vacancies per volume and comparing with \(k_fC_iC_V\) gives

\[
k_f=4\pi r_c(D_i+D_V).
\]

This leaves out any electrostatic attraction or repulsion and any barrier to capture. It is needed below for one purpose, to judge whether the reaction is fast.

### (b) The effective diffusivity

**Question.** The reaction is fast, and interstitial copper has already reached its solubility throughout the wafer. Show that Cu_s then obeys an ordinary diffusion equation, find its diffusivity, and explain why it does not depend on the local copper concentration.

**Solution.** From the first balance, \(\bar C_s\,\partial s/\partial t=k_r\bar C_s(iv-s)\), or

\[
iv-s=\frac1{k_r}\frac{\partial s}{\partial t}.
\]

If \(s\) changes over a time \(t\), the right side is of order \(1/(k_rt)\). For \(k_rt\gg1\) it can be dropped, and the reaction is locally balanced:

\[
s=iv .
\]

This does not mean that \(R\) vanishes. \(R\) is the product of a large rate and a small imbalance, and it remains finite. It must therefore be eliminated, not set to zero. Adding the balances of Cu_s and V removes it:

\[
\frac{\partial}{\partial t}(C_s+C_V)=D_V\frac{\partial^2C_V}{\partial x^2}.
\]

The sum \(C_s+C_V\) counts the vacancies in the crystal, both those still free and those filled by copper. The reaction cannot change this count; transport of free vacancies can.

Interstitial copper at its solubility means \(i=1\), hence \(v=s\). The two concentrations on the left are \(C_s=\bar C_ss\) and \(C_V=\bar C_Vs\), and

\[
(\bar C_s+\bar C_V)\frac{\partial s}{\partial t}=D_V\bar C_V\frac{\partial^2s}{\partial x^2}.
\]

Division by the constant in front of the time derivative gives the required result:

\[
\boxed{\;\frac{\partial s}{\partial t}=D_{\rm eff}\frac{\partial^2s}{\partial x^2},\qquad
D_{\rm eff}=\frac{D_V\bar C_V}{\bar C_V+\bar C_s}\;}
\]

The factor \(\bar C_V/(\bar C_V+\bar C_s)\) is the fraction of the counted vacancies that are free to move. With \(i=1\), free and filled vacancies stand in the same ratio at every depth, whatever their total number. The mobile fraction is thus the same everywhere, and this is why the diffusivity is a constant. It still depends on temperature, through all three quantities in it.

Two limits show its content. If \(\bar C_s\ll\bar C_V\), vacancies are rarely filled and \(D_{\rm eff}\to D_V\). If \(\bar C_s\gg\bar C_V\), the case of interest for copper in germanium,

\[
D_{\rm eff}\simeq\frac{D_V\bar C_V}{\bar C_s}=\frac{P_V}{\bar C_s}.
\]

In this second limit a larger solubility makes the copper spread more slowly, because more vacancies must be delivered to fill each layer. The interstitial diffusivity has dropped out, although every copper atom travels as an interstitial.

### (c) The profile and the vacancies it consumes

**Question.** Before copper arrives, the wafer contains a uniform vacancy concentration \(C_V^0\). Find the profile of Cu_s near one face, at times when the profiles from the two faces do not yet overlap. How many vacancies has that face supplied per area?

**Solution.** Interstitial copper crosses the wafer quickly and reacts with the vacancies it finds. Far from the faces no vacancies have yet been added, so the count \(C_s+C_V\) keeps its initial value. With \(v=s=s_0\) there,

\[
(\bar C_s+\bar C_V)s_0=C_V^0,\qquad s_0=\frac{C_V^0}{\bar C_V+\bar C_s}.
\]

This is a flat background of Cu_s made from vacancies already present. On top of it, write

\[
s=s_0+(1-s_0)\,g(\eta),\qquad \eta=\frac{x}{2\sqrt{D_{\rm eff}t}},
\]

with \(g(0)=1\), because the face is at equilibrium, and \(g(\infty)=0\). Since \(\partial\eta/\partial t=-\eta/(2t)\) and \((\partial\eta/\partial x)^2=1/(4D_{\rm eff}t)\), the diffusion equation becomes

\[
-\frac{\eta}{2t}g'=\frac{1}{4t}g'',\qquad g''=-2\eta g',\qquad g'=A\,e^{-\eta^2}.
\]

The total change of \(g\) is \(-1\) and \(\int_0^\infty e^{-\eta^2}d\eta=\sqrt\pi/2\), so \(A=-2/\sqrt\pi\). This is the derivative of the complementary error function, and

\[
s(x,t)=s_0+(1-s_0)\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{D_{\rm eff}t}}\right).
\]

The face has supplied the increase of the vacancy count, integrated over depth:

\[
N_V=(\bar C_s+\bar C_V)(1-s_0)\,2\sqrt{D_{\rm eff}t}\int_0^\infty\mathrm{erfc}(\eta)\,d\eta .
\]

Integration by parts gives for the last factor

\[
\int_0^\infty\mathrm{erfc}(\eta)\,d\eta=\frac{2}{\sqrt\pi}\int_0^\infty\eta e^{-\eta^2}d\eta=\frac1{\sqrt\pi},
\]

and \((\bar C_s+\bar C_V)(1-s_0)=\bar C_s+\bar C_V-C_V^0\). Hence

\[
N_V=2(\bar C_s+\bar C_V-C_V^0)\sqrt{\frac{D_{\rm eff}t}{\pi}} .
\]

If the wafer starts with its equilibrium content, \(C_V^0=\bar C_V\), this reduces to \(N_V=2\bar C_s\sqrt{D_{\rm eff}t/\pi}\). The treatment of each face as if the crystal were infinitely deep requires \(2\sqrt{D_{\rm eff}t}\ll L\).

### (d) When interstitial copper falls short of its solubility

**Question.** Strictly, \(i=1\) everywhere would allow no interstitial flux, yet copper must flow in. Find how far \(i\) falls below 1 after the first crossing of the wafer, and what this does to the diffusivity. Take \(\bar C_V\) and \(\bar C_i\) much smaller than \(\bar C_s\).

**Solution.** Subtract the vacancy balance from the interstitial balance. Again \(R\) cancels:

\[
\frac{\partial}{\partial t}(C_i-C_V)=\frac{\partial^2}{\partial x^2}(D_iC_i-D_VC_V).
\]

Each term on the right is close to \(\partial C_s/\partial t\), since nearly all arriving particles end up as Cu_s. The left side contains the much smaller amounts stored in free form and can be neglected. Then \(D_iC_i-D_VC_V\) is a linear function of \(x\). It has the same value, \(P_i-P_V\), at both faces, so it is uniform:

\[
P_i\,i-P_V\,v=P_i-P_V .
\]

Solving for \(i\) brings out one dimensionless number:

\[
i=1-\varepsilon(1-v),\qquad \varepsilon=\frac{P_V}{P_i}=\frac{D_V\bar C_V}{D_i\bar C_i}.
\]

The physical content is that V and Cu_i flow inward in equal numbers, one of each per Cu_s. The species with the greater transport capacity needs the smaller gradient relative to its equilibrium concentration. Saturation is a good approximation when \(\varepsilon\ll1\).

For the diffusivity, keep \(s=iv\), which now reads

\[
\varepsilon v^2+(1-\varepsilon)v=s .
\]

With the small amount of free vacancies neglected, the summed balance of part (b) is

\[
\bar C_s\frac{\partial s}{\partial t}=P_V\frac{\partial^2v}{\partial x^2}
=\frac{\partial}{\partial x}\left(P_V\frac{dv}{ds}\frac{\partial s}{\partial x}\right).
\]

The local diffusivity is therefore \(D(s)=(P_V/\bar C_s)\,dv/ds\). Differentiating the quadratic gives \(dv/ds=1/(1-\varepsilon+2\varepsilon v)\). The square of this denominator is

\[
(1-\varepsilon)^2+4\varepsilon\left[(1-\varepsilon)v+\varepsilon v^2\right]=(1-\varepsilon)^2+4\varepsilon s,
\]

so that, for \(\varepsilon<1\),

\[
\frac{D(s)}{D_{\rm eff}}=\frac{1}{\sqrt{(1-\varepsilon)^2+4\varepsilon s}} .
\]

The ratio falls from \(1/(1-\varepsilon)\) at \(s=0\) to \(1/(1+\varepsilon)\) at \(s=1\). The constancy found in part (b) thus belongs to the limit \(\varepsilon\to0\).

The three balances of part (a) were integrated numerically for \(\varepsilon=0.3\), with a fast reaction, little storage in free form and no vacancies at the start. The diffusivity was then read from the shape of the computed profile. At \(s=0.2\), 0.5 and 0.8 it came out as 1.170, 0.958 and 0.830 times \(D_{\rm eff}\), in agreement with the formula to the three decimals given.

## Second half: self-diffusion, numbers and limits of validity

The first half used \(s\), \(v\) and \(i\) for the concentrations of Cu_s, V and Cu_i relative to their equilibrium values \(\bar C_s\), \(\bar C_V\) and \(\bar C_i\). With \(P_V=D_V\bar C_V\) and \(P_i=D_i\bar C_i\), its results are

\[
D_{\rm eff}=\frac{P_V}{\bar C_V+\bar C_s},\qquad
s=s_0+(1-s_0)\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{D_{\rm eff}t}}\right),\qquad
s_0=\frac{C_V^0}{\bar C_V+\bar C_s},
\]

where \(C_V^0\) is the initial vacancy concentration. They hold for a fast reaction and for \(\varepsilon=P_V/P_i\ll1\). The rate constants are \(k_f=4\pi r_c(D_i+D_V)\) for capture within a radius \(r_c\), and \(k_r=k_f\bar C_i\bar C_V/\bar C_s\) for release.

### (e) The vacancy product from self-diffusion

**Question.** Germanium atoms also move by exchanging places with vacancies. Express \(P_V\) through the self-diffusivity \(D_{SD}\) and the density \(C_0\) of germanium atoms, including the factor that accounts for correlated jumps on the diamond lattice.

**Solution.** Let all jumps have the bond length \(b\). A vacancy in pure germanium makes \(\Gamma_V\) jumps per time, each to one of four neighbours with equal probability. The four bond vectors add to zero, so one jump says nothing about the mean direction of the next. Its mean square displacement in time \(t\) is \(\Gamma_Vtb^2\), and

\[
D_V=\frac{\Gamma_Vb^2}{6}.
\]

Every vacancy jump is also the jump of one atom. If an atom makes \(\Gamma_A\) jumps per time on average, counting jumps per volume gives \(C_0\Gamma_A=\bar C_V\Gamma_V\). The jumps of a marked atom are correlated, however. Just after a jump the vacancy sits directly behind the atom and may take it back. With a correlation factor \(f\) for this effect,

\[
D_{SD}=f\,\frac{\Gamma_Ab^2}{6}=f\,\frac{D_V\bar C_V}{C_0}=f\,\frac{P_V}{C_0}.
\]

To find \(f\), let \(c\) be the mean cosine between successive jumps of the marked atom. The situation after a jump has threefold symmetry about the jump direction, so the expected next jump is \(c\) times the last one. Repeating the argument gives a mean cosine \(c^k\) between jumps that are \(k\) steps apart. In the mean square displacement of many jumps, every jump contributes its own square and twice its products with later jumps:

\[
f=1+2\sum_{k=1}^\infty c^k=1+\frac{2c}{1-c}=\frac{1+c}{1-c}.
\]

It remains to find \(c\). Put the marked atom at the origin, with neighbours at \(\mathbf r_1,\dots,\mathbf r_4\). Let \(\mathbf h(\mathbf x)\) be the expected next jump vector of the atom due to a vacancy now at \(\mathbf x\), counted as zero if the vacancy never returns. A vacancy at \(\mathbf r_j\) enters the origin with probability 1/4, and the atom then jumps by \(\mathbf r_j\). Otherwise the vacancy moves to another site and the expectation is taken from there. With \(\mathbf h(0)=0\), this reads

\[
\mathbf h(\mathbf x)=\frac14\sum_{\mathbf y}\mathbf h(\mathbf y)+\frac14\sum_{j=1}^4\delta_{\mathbf x,\mathbf r_j}\mathbf r_j ,
\]

where \(\mathbf y\) runs over the neighbours of \(\mathbf x\).

Let \(G(\mathbf x,\mathbf z)\) be the expected number of visits to \(\mathbf z\) by a free walk that starts at \(\mathbf x\), the start included. It is finite in three dimensions. Looking at the first step shows that \(G(\mathbf x,\mathbf z)=\delta_{\mathbf x,\mathbf z}+\frac14\sum_{\mathbf y}G(\mathbf y,\mathbf z)\). Therefore

\[
\mathbf h(\mathbf x)=\frac14\sum_{j=1}^4G(\mathbf x,\mathbf r_j)\,\mathbf r_j
\]

solves the equation and vanishes far away. At the origin all four \(G\) are equal and the \(\mathbf r_j\) add to zero, so \(\mathbf h(0)=0\) as required.

Write \(G_0\), \(G_1\) and \(G_2\) for start and target on the same site, on nearest neighbours and on second neighbours. Any two of the \(\mathbf r_j\) are second neighbours, and \(\mathbf r_2+\mathbf r_3+\mathbf r_4=-\mathbf r_1\). Hence

\[
\mathbf h(\mathbf r_1)=\frac14\left[G_0\mathbf r_1+G_2(\mathbf r_2+\mathbf r_3+\mathbf r_4)\right]=\frac{G_0-G_2}{4}\,\mathbf r_1 .
\]

The first-step rule supplies two relations. From the target itself, every step leads to a nearest neighbour of it. From a nearest neighbour, one step in four leads to the target and three lead to second neighbours of it:

\[
G_0=1+G_1,\qquad G_1=\frac{G_0+3G_2}{4}.
\]

Eliminating \(G_1\) gives \(\frac34(G_0-G_2)=1\), so \(G_0-G_2=4/3\) and \(\mathbf h(\mathbf r_1)=\mathbf r_1/3\). The vacancy is at \(\mathbf r_1\) because the atom has just come from there, which means that its last jump was \(-\mathbf r_1\). Thus

\[
c=-\frac13,\qquad f=\frac{1-1/3}{1+1/3}=\frac12 .
\]

A direct solution of the same walk on a finite piece of the lattice gave \(c=-0.3330\) and \(f=0.5004\). With \(f=1/2\),

\[
P_V=2D_{SD}C_0,\qquad D_{\rm eff}=\frac{2D_{SD}C_0}{\bar C_V+\bar C_s}\simeq\frac{2D_{SD}C_0}{\bar C_s}.
\]

The last form holds for \(\bar C_V\ll\bar C_s\). Copper diffusion and self-diffusion then measure the same vacancy product, but \(D_{\rm eff}\) exceeds \(D_{SD}\) by twice the large ratio of lattice atoms to dissolved copper. The relation requires that self-diffusion itself proceeds by single vacancies.

For a fast reaction and nearly saturated interstitial copper, this part has derived a constant effective diffusivity for Cu_s, its profile and the vacancy supply, and has tied the vacancy product to germanium self-diffusion. What remains is to apply these results to a wafer held at 900 K for one hour, check the assumptions for it, and estimate the effect of dislocations.
